# Time-step error and stability of velocity Verlet for the harmonic oscillator: a numerical check

```python
# Velocity Verlet for x'' = -w^2 x with time step h and s = w*h.
# Result under test: all orbits are bounded iff s < 2; the numerical frequency
# is w_num = (2/h) asin(s/2), w_num/w - 1 = s^2/24 + 3 s^4/640 + ...;
# v^2 + Om^2 x^2 with Om = w sqrt(1 - s^2/4) is conserved; for s > 2 the growth
# factor per step is exp(kappa), kappa = 2 acosh(s/2).
# Units: time fs, w rad/fs, wavenumber nu in cm^-1, w = 2 pi c nu.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq
from scipy.integrate import solve_ivp

C = const.c * 100 * 1e-15          # speed of light, cm/fs
to_w = 2 * np.pi * C               # rad/fs per cm^-1

def step(x, v, acc, h):
    a0 = acc(x)
    x1 = x + h * v + h * h * a0 / 2
    return x1, v + h * (a0 + acc(x1)) / 2

def run(x, v, acc, h, n):
    xs, vs = [x], [v]
    for _ in range(n):
        x, v = step(x, v, acc, h)
        xs.append(x); vs.append(v)
    return np.array(xs), np.array(vs)

def map_eigenvalues(acc, h, dim):
    cols = [np.concatenate(step(e[:dim], e[dim:], acc, h)) for e in np.eye(2 * dim)]
    return np.linalg.eigvals(np.array(cols).T)

def peak_wavenumber(x, h):
    y = (x - x.mean()) * np.hanning(len(x))
    t = h * np.arange(len(x))
    k = np.argmax(np.abs(np.fft.rfft(y)))
    dnu = 1 / (len(x) * h * C)
    f = lambda nu: -abs(np.sum(y * np.exp(-1j * to_w * nu * t)))
    return minimize_scalar(f, bounds=((k - 1) * dnu, (k + 1) * dnu),
                           method="bounded", options={"xatol": 1e-7}).x

def nu_formula(nu, h):
    return 2 / h * np.arcsin(to_w * nu * h / 2) / to_w

# symbolic: matrix, determinant, trace, invariant, recurrence, series, Euler
X, V = sp.symbols("x v")
W, H, S = sp.symbols("w h s", positive=True)
sacc = lambda q: -W**2 * q
x1, v1 = step(X, V, sacc, H)
x2, v2 = step(x1, v1, sacc, H)
M = sp.Matrix([x1, v1]).jacobian([X, V])
s2 = (W * H)**2
claimed = sp.Matrix([[1 - s2 / 2, H], [-W**2 * H * (1 - s2 / 4), 1 - s2 / 2]])
assert (M - claimed).expand() == sp.zeros(2, 2)
assert sp.expand(M.det() - 1) == 0 and sp.expand(M.trace() - 2 + s2) == 0
inv = lambda q, p: p**2 + W**2 * (1 - s2 / 4) * q**2
assert sp.expand(inv(x1, v1) - inv(X, V)) == 0
assert sp.expand(v1**2 + W**2 * x1**2 - V**2 - W**2 * X**2) != 0
assert sp.expand(x2 - 2 * x1 + X + s2 * x1) == 0
assert sp.expand(v1 - (x2 - X) / (2 * H)) == 0
assert sp.expand((V - H * W**2 * X)**2 + W**2 * (X + H * V)**2
                 - (1 + s2) * (V**2 + W**2 * X**2)) == 0
ser = sp.series(2 * sp.asin(S / 2) / S, S, 0, 6).removeO()
assert sp.expand(ser - 1 - S**2 / 24 - 3 * S**4 / 640) == 0

# series coefficients from the eigenphase of the numerically built map (w = 1)
unit = lambda q: -q
s = 0.05
ratio = np.max(np.angle(map_eigenvalues(unit, s, 1))) / s
c2, c4 = (ratio - 1) / s**2, (ratio - 1 - s**2 / 24) / s**4
assert abs(c2 * 24 - 1) < 1e-3 and abs(c4 * 640 / 3 - 1) < 1e-3  # next order ~ s^2
print(f"eigenphase at s=0.05: 1/c2 = {1/c2:.3f}, c4 = {c4:.6f} (3/640 = {3/640:.6f})")

# closed-form solution and amplitude bound against iteration
for s in (0.1, 0.35, 1.0, 1.7, 1.99):
    x0, v0 = 0.7, -1.3
    xs, vs = run(x0, v0, unit, s, 5000)
    th, Om, n = 2 * np.arcsin(s / 2), np.sqrt(1 - s * s / 4), np.arange(5001)
    amp = np.hypot(x0, v0 / Om)
    assert np.max(abs(xs - x0 * np.cos(n * th) - v0 / Om * np.sin(n * th))) < 1e-9 * amp
    assert np.max(abs(vs - v0 * np.cos(n * th) + Om * x0 * np.sin(n * th))) < 1e-9 * amp
    assert np.max(abs(xs)) <= amp * (1 + 1e-9)
xs, _ = run(0.5, 0.25, unit, 2.0, 200)
n = np.arange(201)
assert np.allclose(xs, (-1.0)**n * (0.5 - n * 2.0 * 0.25), rtol=1e-12, atol=1e-12)

# stability edge by bisection on real runs started from x = 1, v = 0
def escapes(s):
    x, v = 1.0, 0.0
    for _ in range(2000):
        x, v = step(x, v, unit, s)
        if abs(x) > 2:
            return True
    return False
lo, hi = 1.0, 3.1
for _ in range(35):
    mid = (lo + hi) / 2
    lo, hi = (lo, mid) if escapes(mid) else (mid, hi)
assert abs(hi - 2) < 1e-6   # 2000 steps resolve s - 2 of about 1e-7
print(f"stability edge by bisection: s = {hi:.6f}")

# worked example
nu, h, N = 3700.0, 0.5, 20000
w = to_w * nu
s = w * h
acc = lambda q: -w * w * q
xs, vs = run(1.0, 0.0, acc, h, N)
shift = nu_formula(nu, h) - nu
measured = peak_wavenumber(xs, h)
recovered = 2 / h * np.sin(to_w * measured * h / 2) / to_w
assert abs(measured - nu - shift) < 1e-3 and abs(recovered - nu) < 1e-3
assert abs(shift - nu * (s**2 / 24 + 3 * s**4 / 640)) < nu * s**6 / 1000
print(f"c = {C:.6e} cm/fs")
print(f"input nu = {nu:.0f} cm^-1, h = {h} fs, run length = {N*h/1000:.0f} ps")
print(f"w = {w:.5f} rad/fs, period T = {2*np.pi/w:.4f} fs, steps per period = {2*np.pi/s:.2f}")
print(f"s = {s:.5f}, theta = {2*np.arcsin(s/2):.5f} rad")
print(f"s^2/24 = {s**2/24:.6f}, 3 s^4/640 = {3*s**4/640:.3e}")
print(f"exact relative shift = {shift/nu:.6f}")
print(f"leading shift = {nu*s**2/24:.3f} cm^-1")
print(f"fourth-order term = {nu*3*s**4/640:.3f} cm^-1")
print(f"exact shift = {shift:.3f} cm^-1 = {shift*C*1e3:.4f} THz")
print(f"formula peak = {nu+shift:.3f} cm^-1, Fourier peak of run = {measured:.3f} cm^-1")
print(f"peak after inverse formula = {recovered:.3f} cm^-1")
print(f"critical step 2/w = {2/w:.4f} fs")
for hh in (0.25, 0.5, 1.0, 2.0):
    eig = np.max(np.angle(map_eigenvalues(acc, hh, 1))) / hh / to_w
    assert abs(eig - nu_formula(nu, hh)) < 1e-7
    print(f"h = {hh} fs: s = {w*hh:.4f}, leading {nu*(w*hh)**2/24:.2f}, exact {eig-nu:.2f} cm^-1")

E = vs**2 + w * w * xs**2
assert abs(E.min() / E.max() - (1 - s * s / 4)) < 1e-5
assert abs(E[:N // 2].mean() / E[N // 2:].mean() - 1) < 1e-4
print(f"E_min/E_max: run {E.min()/E.max():.5f}, 1 - s^2/4 = {1-s*s/4:.5f}")
print(f"forward Euler energy factor per step 1 + s^2 = {1+s*s:.4f}")

lead = np.unwrap(np.arctan2(-vs / w, xs)) - w * h * np.arange(N + 1)
t_run, t_pi = h * np.argmax(lead > np.pi), 1 / (2 * C * shift)
assert abs(t_run / t_pi - 1) < 0.01   # ellipse wobble about s^2/16 rad
print(f"phase error pi: formula {t_pi:.0f} fs, run {t_run:.0f} fs")

target = 1.0
h_lead = np.sqrt(24 * target / nu) / w
h_eig = brentq(lambda g: np.max(np.angle(map_eigenvalues(acc, g, 1))) / g / to_w
               - nu - target, 0.01, 1.0)
assert abs(h_lead / h_eig - 1) < 1e-3
print(f"step for {target:.0f} cm^-1 shift: leading {h_lead:.4f} fs, eigenphase {h_eig:.4f} fs")

hb = 3.0
kappa = 2 * np.arccosh(w * hb / 2)
xb, _ = run(1.0, 0.0, acc, hb, 40)
n = np.arange(41)
assert np.allclose(xb, (-1.0)**n * np.cosh(n * kappa), rtol=1e-10)
print(f"h = {hb} fs: s = {w*hb:.4f}, kappa = {kappa:.4f}, factor per step = {np.exp(kappa):.4f}")
print(f"h = {hb} fs: |x_40/x_0| = {abs(xb[40]):.3e}")

# two coupled coordinates with unequal masses, integrated in raw coordinates
mass, modes, mix = np.array([1.0, 16.0]), np.array([1600.0, 3700.0]), 0.6
R = np.array([[np.cos(mix), -np.sin(mix)], [np.sin(mix), np.cos(mix)]])
rt = np.diag(np.sqrt(mass))
K = rt @ R @ np.diag((to_w * modes)**2) @ R.T @ rt
acc2 = lambda q: -(K @ q) / mass
found = np.sort(np.angle(map_eigenvalues(acc2, h, 2)))[2:] / h / to_w
assert np.allclose(found, nu_formula(modes, h), atol=1e-6)
assert abs(np.max(abs(map_eigenvalues(acc2, 2.8, 2))) - 1) < 1e-9
assert abs(np.max(abs(map_eigenvalues(acc2, hb, 2))) - np.exp(kappa)) < 1e-9
print(f"coupled model: masses {mass[0]:.0f} and {mass[1]:.0f} u, mixing angle {mix} rad")
for a, b in zip(modes, found):
    print(f"coupled mode {a:.0f} cm^-1: shift {b-a:.3f} cm^-1 at h = {h} fs")
print(f"critical step of the {modes[0]:.0f} cm^-1 mode alone = {2/(to_w*modes[0]):.3f} fs")

# Morse well in y = a q: y'' = -w^2 (1 - e^-y) e^-y, eps = E/D
D, T = 5.0, 300.0
kT = const.k * T / const.e
eps = kT / D
morse = lambda y: -w * w * (1 - np.exp(-y)) * np.exp(-y)
cross = lambda t, u: u[0]
cross.direction = -1
sol = solve_ivp(lambda t, u: [u[1], morse(u[0])], (0, 16.0), [0.0, w * np.sqrt(eps)],
                method="DOP853", rtol=1e-12, atol=1e-14, events=cross)
nu_ode = 1 / (C * (sol.t_events[0][1] - sol.t_events[0][0]))
assert abs(nu_ode - nu * np.sqrt(1 - eps)) < 1e-4
ym, _ = run(0.0, w * np.sqrt(eps), morse, h, N)
nu_morse = peak_wavenumber(ym, h)
assert abs((nu_morse - nu_ode) / shift - 1) < 0.03   # corrections are a few eps
print(f"Morse: D = {D} eV, T = {T:.0f} K, E = kT = {kT:.5f} eV, eps = {eps:.5f}")
print(f"Morse: exact classical nu = {nu_ode:.3f} cm^-1, Verlet peak = {nu_morse:.3f} cm^-1")
print(f"Morse: shift = {nu_morse-nu_ode:.2f} cm^-1, ratio to harmonic = {(nu_morse-nu_ode)/shift:.4f}")
print("every check passed")
```

Printed output:

```
eigenphase at s=0.05: 1/c2 = 23.993, c4 = 0.004689 (3/640 = 0.004687)
stability edge by bisection: s = 2.000000
c = 2.997925e-05 cm/fs
input nu = 3700 cm^-1, h = 0.5 fs, run length = 10 ps
w = 0.69695 rad/fs, period T = 9.0152 fs, steps per period = 18.03
s = 0.34848, theta = 0.35026 rad
s^2/24 = 0.005060, 3 s^4/640 = 6.912e-05
exact relative shift = 0.005130
leading shift = 18.721 cm^-1
fourth-order term = 0.256 cm^-1
exact shift = 18.982 cm^-1 = 0.5691 THz
formula peak = 3718.982 cm^-1, Fourier peak of run = 3718.982 cm^-1
peak after inverse formula = 3700.000 cm^-1
critical step 2/w = 2.8696 fs
h = 0.25 fs: s = 0.1742, leading 4.68, exact 4.70 cm^-1
h = 0.5 fs: s = 0.3485, leading 18.72, exact 18.98 cm^-1
h = 1.0 fs: s = 0.6970, leading 74.89, exact 79.30 cm^-1
h = 2.0 fs: s = 1.3939, leading 299.54, exact 393.84 cm^-1
E_min/E_max: run 0.96964, 1 - s^2/4 = 0.96964
forward Euler energy factor per step 1 + s^2 = 1.1214
phase error pi: formula 879 fs, run 878 fs
step for 1 cm^-1 shift: leading 0.1156 fs, eigenphase 0.1155 fs
h = 3.0 fs: s = 2.0909, kappa = 0.6006, factor per step = 1.8232
h = 3.0 fs: |x_40/x_0| = 1.355e+10
coupled model: masses 1 and 16 u, mixing angle 0.6 rad
coupled mode 1600 cm^-1: shift 1.518 cm^-1 at h = 0.5 fs
coupled mode 3700 cm^-1: shift 18.982 cm^-1 at h = 0.5 fs
critical step of the 1600 cm^-1 mode alone = 6.636 fs
Morse: D = 5.0 eV, T = 300 K, E = kT = 0.02585 eV, eps = 0.00517
Morse: exact classical nu = 3690.422 cm^-1, Verlet peak = 3709.109 cm^-1
Morse: shift = 18.69 cm^-1, ratio to harmonic = 0.9845
every check passed
```
